# Why saturating TiCl4/H2O pulses can leave thinner oxide downstream

**Q:** I grow TiO2 from titanium tetrachloride and water in a flow channel. The film is thinner towards the outlet, yet longer TiCl4 pulses no longer change it. If the surface is saturated everywhere, how can the thickness differ?

**A:** Saturation means that no free site is left. It does not say what filled the sites. Each TiCl4 that binds releases HCl, which the gas carries downstream. If HCl binds there and stays until the pulse ends, that site is full but has received no titanium.

Whether this gives a lasting gradient depends on how the two gases compete, so we need a model. Take isothermal plug flow at speed $u$ and identical sites. One TiCl4 fills one site and releases $\nu$ HCl; one HCl blocks one site. I assume that HCl adds to the surface without releasing water, that it does not desorb during the pulse, and that the water pulse restores all sites. The last two assumptions need examination later.

**Q:** What are the equations?

**A:** Let $n_A$ and $n_B$ be the gas densities of TiCl4 and HCl, $\theta_T$ and $\theta_B$ the fractions of sites they occupy, and $f=1-\theta_T-\theta_B$ the free fraction. Let $k_A$ and $k_B$ be the rates at which a fresh wall removes each gas, and $S$ the number of wall sites per gas volume. Then

$$\partial_t n_A+u\,\partial_x n_A=-k_An_Af,$$
$$\partial_t n_B+u\,\partial_x n_B=\nu k_An_Af-k_Bn_Bf,$$
$$S\,\partial_t\theta_T=k_An_Af,\qquad S\,\partial_t\theta_B=k_Bn_Bf.$$

Measure time at each position from the arrival of the gas, $t'=t-x/u$. At fixed $t'$, the combination $\partial_t+u\,\partial_x$ becomes $u\,\partial_x$, so gas storage is included without approximation. With inlet density $n_0$, define

$$a=\frac{n_A}{n_0},\quad b=\frac{n_B}{n_0},\quad z=\frac{k_Ax}{u},\quad \tau=\frac{k_An_0t'}{S},\quad \kappa=\frac{k_B}{k_A}.$$

The balances become

$$\partial_z a=-af,\qquad \partial_z b=\nu af-\kappa bf,$$
$$\partial_\tau\theta_T=af,\qquad \partial_\tau f=-(a+\kappa b)f.$$

Initially $f=1$. At the inlet $a=1$ and $b=0$.

**Q:** Those are coupled and nonlinear. Can they be solved?

**A:** Yes, by using the number of free sites the gas has passed as the coordinate:

$$Z(z,\tau)=\int_0^z f(z',\tau)\,dz'.$$

At fixed $\tau$, $dZ=f\,dz$. Dividing the gas equations by $f$ gives

$$\frac{da}{dZ}=-a,\qquad \frac{db}{dZ}=\nu a-\kappa b.$$

The first gives $a=e^{-Z}$. Multiplying the second by $e^{\kappa Z}$ gives $d(be^{\kappa Z})/dZ=\nu e^{(\kappa-1)Z}$. Integrating from $b=0$,

$$b=\frac{\nu}{1-\kappa}\left(e^{-\kappa Z}-e^{-Z}\right).$$

The case $\kappa=1$ is the continuous limit. For the sites, differentiate $Z$ with respect to $\tau$:

$$\partial_\tau Z=-\int_0^z(a+\kappa b)f\,dz'=-\int_0^Z(a+\kappa b)\,dZ'\equiv-G(Z).$$

Writing $A(Z)=\int_0^Z a\,dZ'=1-e^{-Z}$, the remaining integral gives

$$G(Z)=A(Z)+\frac{\nu}{\kappa-1}\left[\kappa A(Z)-(1-e^{-\kappa Z})\right].$$

**Q:** How does that give the titanium coverage?

**A:** Since $Z=z$ at $\tau=0$, integration gives $\int_Z^z dZ'/G(Z')=\tau$. Differentiate this with respect to $z$ at fixed $\tau$, using $\partial_zZ=f$:

$$\frac1{G(z)}-\frac{f}{G(Z)}=0,\qquad f=\frac{G(Z)}{G(z)}.$$

Now integrate $af$ over time. Because $d\tau=-dZ/G(Z)$, the factor $G(Z)$ cancels:

$$\theta_T=\int_0^\tau af\,d\tau'=\frac1{G(z)}\int_Z^z e^{-Z'}dZ'=\frac{A(z)-A(Z)}{G(z)}.$$

This holds for any pulse length. As the pulse continues, $Z$ falls to zero, because $G$ is positive for $Z>0$. Near zero $G\approx Z$, so the last free sites disappear as $e^{-\tau}$. The saturated coverage is therefore

$$\theta_T^{\rm sat}=\frac{A(z)}{G(z)}=\frac1{1+r},$$
$$r=\frac{\nu}{\kappa-1}\left[\kappa-\frac{1-e^{-\kappa z}}{1-e^{-z}}\right].$$

Pulse length and inlet density have dropped out. Pulse shape drops out too: an inlet density multiplied by $p(\tau)$ multiplies both gases and $\partial_\tau Z$ by $p$, which cancels in $\int af\,d\tau$. The total dose must still be large enough to saturate the surface.

**Q:** Why must the coverage fall downstream?

**A:** From the definition of $G$,

$$r=\frac{\int_0^z\kappa b\,dZ}{\int_0^z a\,dZ}.$$

This is an average of the competition ratio $\kappa b/a$, weighted by $a$. The gas composition is

$$\frac ba=\frac{\nu}{1-\kappa}\left[e^{(1-\kappa)Z}-1\right],\qquad \frac{d}{dZ}\left(\frac ba\right)=\nu e^{(1-\kappa)Z}>0.$$

The ratio rises with $Z$, so its average rises with $z$ and the coverage falls. Physically, gas that has passed more free sites has lost TiCl4 and gained HCl relative to it.

Near the inlet, with $z$ and $\kappa z$ both small,

$$\frac{1-e^{-\kappa z}}{1-e^{-z}}\approx\kappa\left[1-\frac{(\kappa-1)z}{2}\right],$$

hence $r\approx\nu\kappa z/2$ and $\theta_T^{\rm sat}\approx1-\nu\kappa z/2$.

Far downstream, with $z$ and $\kappa z$ both large, the quotient tends to 1 and $r\to\nu$. The coverage levels off at $1/(1+\nu)$. At such distances the sites fill in a front that moves along the channel. Gas enters the front with TiCl4 but no HCl and leaves it with neither, so each TiCl4 accounts for $1+\nu$ filled sites there. A simulation of the original balances with $k_A=2000$ and $k_B=1600\ \mathrm{s^{-1}}$, $\nu=2$, $u=10$ m/s and a 10 cm channel gives 0.3333 at the outlet, as this limit requires.

**Q:** What would it do in a channel like mine?

**A:** Take 573 K, a 2 mm gap, 10 cm length, 5 Torr total pressure, 0.05 Torr TiCl4 and gas at 10 m/s. Choose reaction probabilities per wall hit of 0.005 for TiCl4 and 0.0001 for HCl, with $\nu=2$. Let unblocked growth be 0.05 nm per cycle for 500 cycles, or 25 nm.

Molecules of mean speed $\bar v$ hit a wall at a rate $n\bar v/4$ per area. Two walls a distance $h$ apart give $2/h$ of wall area per gas volume, so a reaction probability $s$ gives

$$k=\frac{s\bar v}{2h},\qquad k_A=\frac{0.005\times253}{2\times0.002}\approx316\ \mathrm{s^{-1}}.$$

Likewise $k_B=14.4\ \mathrm{s^{-1}}$. Thus $\kappa=0.0456$, and at the outlet $z=316\times0.10/10=3.16$. Then

$$r=\frac{2}{1-0.0456}\left[\frac{1-e^{-0.144}}{1-e^{-3.16}}-0.0456\right]\approx0.198,$$

and $\theta_T^{\rm sat}=1/1.198\approx0.835$. The thickness falls from 25.0 nm at the inlet to 23.0 nm halfway and 20.9 nm at the outlet, a loss of about 17%. The inlet approximation would give $r=0.144$; it is too low here because $z$ is not small while $\kappa z$ still is. At the same $z$ with $\kappa=0.5$ it would be too high.

A simulation with 200 cells, moving gas along the channel and integrating the wall reactions for a 200 ms pulse, agrees with the formula to $3\times10^{-6}$ in coverage. Ramping the inlet density from zero to its full value over the same 200 ms changes the coverage by at most $2\times10^{-6}$.

**Q:** HCl is fifty times less likely to react per hit. Why does it matter so much?

**A:** Because of what arrives first. The leading gas at the outlet has passed a fresh surface. Relative to the inlet TiCl4 density, it contains 0.042 TiCl4 and 1.73 HCl, or about 41 HCl per TiCl4. The initial competition ratio is $\kappa b/a\approx0.0456\times41\approx1.9$, so HCl at first takes outlet sites faster than TiCl4 does. Later gas is richer in TiCl4, which brings the average down to 0.198. Only about 4% of the HCl released is captured in the channel.

**Q:** Could my gradient simply be TiCl4 depletion?

**A:** Pulse length separates the two within this model. The time scale needs the number of sites. With one Ti per site, growth of 0.05 nm per cycle at a film density of 3.8 g/cm³ means 1.43 sites per nm² of wall. Two walls 2 mm apart then give $n_0/S=0.588$, and the site reaction rate at the inlet is $k_An_0/S=186\ \mathrm{s^{-1}}$. These are outlet coverages with all other settings fixed:

- 10 ms: 0.194 with blocking, 0.187 without.
- 20 ms: 0.585 with blocking, 0.630 without.
- 50 ms: 0.833 with blocking, 0.998 without.
- 200 ms: 0.835 with blocking, 1.000 without.

Depletion heals with a longer pulse; permanent blocking does not. The first line shows that blocking can briefly raise the outlet coverage. It increases $G$, so $Z$ falls faster and $a=e^{-Z}$ at the outlet is larger: blocked sites upstream no longer consume TiCl4. At 10 ms this gain outweighs the loss of free outlet sites.

A gradient that survives longer pulses is consistent with blocking but does not prove it, since a temperature gradient could also persist.

**Q:** What if the HCl comes off again?

**A:** Then the conclusion changes. Suppose blocked sites reopen at rate $k_d$. Once the initial HCl has passed and TiCl4 is in excess, reopened sites are quickly filled by TiCl4. If $k_d$ is much smaller than the site reaction rate, $186\ \mathrm{s^{-1}}$ here, and readsorption is negligible,

$$\frac{d\theta_B}{dt}\approx-k_d\theta_B,\qquad 1-\theta_T\propto e^{-k_dt}.$$

For $k_d=5\ \mathrm{s^{-1}}$, the simulated outlet loss is 6.6% after a 200 ms pulse and 2.4% after 400 ms. Their ratio, 0.368, matches $e^{-1}$.

A lasting gradient thus needs $k_dt\ll1$. For one-step desorption with a rough attempt rate of $10^{13}\ \mathrm{s^{-1}}$, a lifetime of ten pulses, 2 s, requires

$$E=k_BT\ln(10^{13}\times2)\approx1.5\ \mathrm{eV},$$

where $k_B$ in this formula is Boltzmann's constant. Attempt rates from $10^{12}$ to $10^{15}\ \mathrm{s^{-1}}$ move this between 1.4 and 1.7 eV. Even at this lifetime the outlet loss still drifts, from about 15% at 200 ms to about 14% at 400 ms, so a film that ignores pulse length needs somewhat stronger binding. Whether HCl on TiO2 is held this strongly at 573 K is not shown here. Weakly held HCl delays TiCl4 uptake but does not permanently reduce it if the pulse is long enough. Desorption in the purge comes too late for that cycle, because the TiCl4 has gone.

**Q:** The water pulse makes HCl too. Can that be ignored?

**A:** Only if water can clear the sites that this HCl rechlorinates. The overall reaction releases four HCl per Ti, leaving two for the water pulse when $\nu=2$. I simulated 200 ms of water at the same inlet density and with the same reaction probabilities, starting from a fully chlorinated surface. If rechlorinated sites react with water again, essentially all outlet sites end up hydrolysed. If they cannot, 2.7% remain blocked after that one pulse. This figure lets one water clear a whole site and release both HCl. If each Cl is counted as its own site, cleared by one water with release of one HCl, 1.4% of those sites remain blocked. The model does not follow how such a residue would build up over many cycles.

**Q:** How far should I trust the 17% for a real reactor?

**A:** As an illustration of size, not a prediction. The pressure, gap and growth per cycle are round inputs, to be replaced by your own. The two reaction probabilities and $\nu$ are also choices. The formula makes $r$ proportional to $\nu$, so $\nu=1$ gives a loss of 9% instead of 17%. That one HCl blocks a whole Ti site is a further choice. A site that releases two HCl holds two OH groups, and one HCl may take only part of it. If it blocks a fraction $w$ of a site, the site balance becomes $\partial_\tau f=-(a+w\kappa b)f$, so $r$ is multiplied by $w$ and the plateau becomes $1/(1+w\nu)$. With $w=1/2$ the loss is again 9% and the plateau is $1/2$. The result is also sensitive to the probability for HCl: when $\kappa$ and $\kappa z$ are small, expanding $r$ gives

$$r\approx\nu\kappa\left(\frac{z}{1-e^{-z}}-1\right),$$

which is proportional to that probability. At the values used here this estimate gives 0.210 against the exact 0.198, and doubling the probability raises the exact $r$ to 0.375, a loss of 27%. Real channels also break the assumption of constant speed. The estimated pressure drop is 13%; applying the corresponding speed increase along the whole channel raises the outlet thickness by 0.5 nm, against a thinning of 4.1 nm. With rough diffusivities of 31 cm²/s for TiCl4 and 80 cm²/s for HCl, axial mixing and diffusion across the gap each change it by less than 0.05 nm, and together by less than 0.1 nm. Real surfaces have unequal sites, and HCl may replace OH and release water that reacts with TiCl4. I have not sized those effects.

**Q:** What could I change, then, if longer pulses do not help?

**A:** Try faster gas. The saturated profile depends on $x/u$, so at 20 m/s the outlet has the coverage previously found at 5 cm, and its thickness rises from 20.9 to 23.0 nm. This comparison holds temperature, inlet density and reaction probabilities fixed, and neglects the larger pressure drop, about 30% at this speed. It also requires that the pulse still saturates and that water still resets the surface.

## Computed results

```
temperature: 573 K
total pressure: 5.0 Torr; TiCl4: 0.05 Torr
channel gap: 2.0 mm; length: 10 cm
gas speed: 10 m/s; pulse: 200 ms
reaction probability TiCl4: 0.0050; HCl: 0.0001
HCl released per TiCl4, nu: 2
unblocked growth: 0.050 nm/cycle; cycles: 500
film density: 3.8 g/cm3
mean speed TiCl4: 253 m/s; HCl: 577 m/s
wall loss rate k_A: 316.1 1/s; k_B: 14.42 1/s
kappa: 0.0456; z at outlet: 3.161
site density: 1.433 1/nm2
inlet TiCl4 per wall site, n0/S: 0.588
site reaction rate at inlet: 186 1/s
first gas at outlet, TiCl4/inlet TiCl4: 0.0424
first gas at outlet, HCl/inlet TiCl4: 1.725
first gas at outlet, HCl per TiCl4: 40.7
x =  0.0 cm: coverage 1.0000, thickness 25.00 nm
x =  2.5 cm: coverage 0.9613, thickness 24.03 nm
x =  5.0 cm: coverage 0.9191, thickness 22.98 nm
x =  7.5 cm: coverage 0.8761, thickness 21.90 nm
x = 10.0 cm: coverage 0.8345, thickness 20.86 nm
thinning at outlet: 4.14 nm = 16.5 %
inlet-slope estimate of r at outlet: 0.1442
r at outlet: 0.1983
share of released HCl captured in channel: 4.43 %
outlet,  10 ms: coverage 0.1944, free 6.9e-01, no blocking 0.1867
outlet,  20 ms: coverage 0.5850, free 2.5e-01, no blocking 0.6301
outlet,  50 ms: coverage 0.8332, free 1.3e-03, no blocking 0.9978
outlet, 200 ms: coverage 0.8345, free 1.0e-15, no blocking 1.0000
outlet thickness at 20 m/s: 22.98 nm
simulated plateau far downstream: 0.3333
predicted plateau 1/(1+nu): 0.3333
largest profile error, formula vs simulation: 3.1e-06
largest error, 10 ms pulse: 2.0e-05
largest change with ramped pulse: 1.5e-06
HCl lifetime in desorption test: 200 ms
outlet loss with desorption, 200 ms: 6.55 %
outlet loss with desorption, 400 ms: 2.41 %
loss ratio: 0.3680; exponential law: 0.3679
attempt rate: 1e+13 1/s
barrier for lifetime of ten pulses: 1.51 eV
diffusivity TiCl4: 31.4 cm2/s; HCl: 79.5 cm2/s
axial mixing changes outlet by: +0.042 nm
cross-channel shortfall: 3.4 %; outlet change: +0.026 nm
pressure drop: 12.6 %; outlet change: +0.518 nm
water-pulse HCl left at outlet if never cleared: 2.70 % of sites
outlet sites hydrolysed if clearing works: 100.000 %
```
